# Converting redundant internal coordinates to Cartesians: convergence of the Gauss-Newton iteration: verification in Python

```python
# Back-transformation x <- x + B^+ r, r = wrap(q* - q(x)), as Gauss-Newton for f=|r|^2/2.
# q: primitive internals, B = dq/dx, H_i = Hessian of q_i, P = B B^+, d = B^+ r.
# Under test: consistent target -> r_new = -P H[d,d]/2 (quadratic); inconsistent target
# -> limit B^T r = 0, linear, map eigenvalues: six 1's and mu, S v = mu B^T B v,
# S = sum_i r_i H_i. Model A-B-C(D,E): 10 primitives, 9 degrees of freedom, redundancy
# g = cos a cos b + sin a sin b cos(pD-pE) - cos c = 0, a=BCD, b=BCE, c=DCE.
# Lengths in angstrom, angles in radian inside all norms.
import numpy as np, sympy as sp
from scipy.optimize import root
from scipy.constants import physical_constants
a0 = physical_constants['Bohr radius'][0]*1e10
rad, deg, nrm = np.radians, np.degrees, np.linalg.norm
PR = [(0,1),(1,2),(2,3),(2,4),(0,1,2),(1,2,3),(1,2,4),(3,2,4),(0,1,2,3),(0,1,2,4)]
L = (1.0, 1.5, 1.1, 1.2)

def build(abc, bcd, bce, pd, pe):
    t, a, b, p, s = rad([abc, bcd, bce, pd, pe]); C = np.array([0, 0, L[1]])
    arm = lambda r, u, f: C + r*np.array([np.sin(u)*np.cos(f), np.sin(u)*np.sin(f), -np.cos(u)])
    return np.concatenate([L[0]*np.array([np.sin(t), 0, np.cos(t)]), np.zeros(3), C,
                           arm(L[2], a, p), arm(L[3], b, s)])
def q(x, pr=PR):
    X = x.reshape(-1, 3); out = []
    for p in pr:
        if len(p) == 2: out.append(nrm(X[p[0]]-X[p[1]]))
        elif len(p) == 3:
            u, v = X[p[0]]-X[p[1]], X[p[2]]-X[p[1]]
            out.append(np.arctan2(nrm(np.cross(u, v)), u@v))
        else:
            b1, b2, b3 = (X[p[k+1]]-X[p[k]] for k in range(3)); n2 = np.cross(b2, b3)
            out.append(np.arctan2(nrm(b2)*(b1@n2), np.cross(b1, b2)@n2))
    return np.array(out)
def Bmat(x, pr=PR):
    X = x.reshape(-1, 3); B = np.zeros((len(pr), 5, 3), dtype=x.dtype); ln = lambda v: np.sqrt(v@v)
    for i, p in enumerate(pr):
        if len(p) == 2:
            u = X[p[0]]-X[p[1]]; B[i, p[0]] = u/ln(u); B[i, p[1]] = -u/ln(u)
        elif len(p) == 3:
            u, v = X[p[0]]-X[p[1]], X[p[2]]-X[p[1]]; ru, rv = ln(u), ln(v); u = u/ru; v = v/rv
            c = u@v; s = np.sqrt(1-c*c); gi = (c*u-v)/(ru*s); gk = (c*v-u)/(rv*s)
            B[i, p[0]] = gi; B[i, p[2]] = gk; B[i, p[1]] = -gi-gk
        else:
            b1, b2, b3 = (X[p[k+1]]-X[p[k]] for k in range(3))
            n1, n2 = np.cross(b1, b2), np.cross(b2, b3)
            gi = -ln(b2)*n1/(n1@n1); gl = ln(b2)*n2/(n2@n2)
            s, t = (b1@b2)/(b2@b2), (b3@b2)/(b2@b2)
            B[i, p[0]] = gi; B[i, p[3]] = gl
            B[i, p[1]] = -(1+s)*gi + t*gl; B[i, p[2]] = s*gi - (1+t)*gl
    return B.reshape(len(pr), 15)
I15 = np.eye(15)
hess = lambda x: np.stack([Bmat(x+1e-20j*e).imag/1e-20 for e in I15], axis=2)  # complex step
w = lambda a: a - 2*np.pi*np.round(a/(2*np.pi))
def wrap(dq, pr=PR): return np.where([len(p) == 4 for p in pr], w(dq), dq)
def res(x, t, pr=PR): return wrap(t-q(x, pr), pr)
def pinv(A):
    U, s, Vt = np.linalg.svd(A, full_matrices=False); k = s > 1e-8*s[0]
    return (Vt[k].T/s[k])@U[:, k].T
def gn(x, t, pr=PR, row=None, col=np.ones(15), alpha=1.0, maxit=300):
    row = np.ones(len(pr)) if row is None else row; R, T = [], []
    for _ in range(maxit):
        B, r = Bmat(x, pr), res(x, t, pr); d = col*(pinv(row[:, None]*B*col)@(row*r))
        R.append(nrm(r)); T.append(B@d)
        if nrm(T[-1]) < 1e-13: break
        x = x + alpha*d
    return x, R, T
def ratio(T):
    k = max(i for i in range(len(T)-1) if nrm(T[i+1]) > 1e-10)
    return T[k+1]@T[k]/(T[k]@T[k])
def mu_S(x, t):
    S = np.einsum('i,ijk->jk', res(x, t), hess(x)); _, s, Vt = np.linalg.svd(Bmat(x))
    W = Vt[:9]/s[:9, None]; return np.linalg.eigvalsh(W@S@W.T), S
fd = lambda F, x, h=1e-5: np.array([(F(x+h*e)-F(x-h*e))/(2*h) for e in I15]).T
jac_eig = lambda x, t: np.sort(np.linalg.eigvals(fd(lambda z: z+pinv(Bmat(z))@res(z, t), x)).real)
big = lambda m: m[np.argmax(abs(m))]
quad = lambda E: all(E[k+1] < 10*E[k]**2 for k in range(len(E)-1) if E[k+1] > 1e-13)
f3 = lambda v, s='%.3e': ' '.join(s % a for a in v)
y = sp.symbols('a b c pD pE')
gs = sp.cos(y[0])*sp.cos(y[1])+sp.sin(y[0])*sp.sin(y[1])*sp.cos(y[3]-y[4])-sp.cos(y[2])
g = sp.lambdify(y, gs); g1l = sp.lambdify(y, [sp.diff(gs, v) for v in y])
g2l = sp.lambdify(y, sp.hessian(gs, y))
g1 = lambda v: np.array(g1l(*v), float)
g2 = lambda v: np.array(g2l(*v), float)
def kappa(v):
    n = g1(v)/nrm(g1(v)); Pt = np.eye(5)-np.outer(n, n)
    return np.linalg.eigvalsh(-Pt@g2(v)@Pt/nrm(g1(v)))

x0 = build(110, 110, 108, 170, -70); q0 = q(x0); B0 = Bmat(x0); P0 = B0@pinv(B0)
print('bonds AB BC CD CE (A):', f3(q0[:4], '%.2f'))
print('start ABC BCD BCE DCE phiD phiE (deg):', f3(deg(q0[4:]), '%.3f'))
U0, sv, V0 = np.linalg.svd(B0); U0 = U0[:, :9]; V0 = V0[:9].T
print('singular values of B0, largest, 9th, 10th: %.4f %.4f %.1e' % (sv[0], sv[8], sv[9]))
assert abs(fd(lambda z: wrap(q(z)-q0), x0)-B0).max() < 1e-8
assert sv[8] > 0.05 and sv[9] < 1e-12 and abs(g(*q0[5:])) < 1e-13
assert nrm(g1(q0[5:])@B0[5:]) < 1e-12
# consistent target across the 180 degree cut
xt = build(113, 114, 105, -175, -60); qt = q(xt); r0 = res(x0, qt)
print('consistent target angles (deg):', f3(deg(qt[4:]), '%.3f'))
assert nrm(fd(lambda z: 0.5*nrm(res(z, qt))**2, x0)+B0.T@r0) < 1e-8
d0 = pinv(B0)@r0
assert nrm(d0-np.linalg.lstsq(B0, r0, rcond=1e-8)[0]) < 1e-11
assert nrm(d0-B0.T@pinv(B0@B0.T)@r0) < 1e-11
xc, R, _ = gn(x0, qt)
print('consistent |r_k| (A,rad):', f3(R))
print('  |r_k+1|/|r_k|^2:', f3([R[k+1]/R[k]**2 for k in range(len(R)-1) if R[k+1] > 1e-13], '%.3f'))
assert R[-1] < 1e-12 and quad(R)
rng = np.random.default_rng(1); e = rng.normal(size=15); e /= nrm(e); new = []
for eps in (1e-3, 1e-4):
    x = xt+eps*e; B = Bmat(x); d = pinv(B)@res(x, qt); rn = res(x+d, qt)
    pred = -0.5*B@pinv(B)@np.einsum('ijk,j,k->i', hess(x), d, d); new.append(nrm(rn))
    print('one step from %.0e A: |r_new| %.4e, predicted %.4e' % (eps, nrm(rn), nrm(pred)))
    assert nrm(rn-pred) < 20*eps*nrm(pred)   # relative third-order remainder
print('order from one-step scaling: %.4f' % np.log10(new[0]/new[1]))
assert abs(np.log10(new[0]/new[1])-2) < 0.02
# inconsistent target from a projected linear step
raw = np.r_[np.zeros(5), rad([15, 15, 5, 15, 35])]; s = P0@raw; qi = q0+s
print('raw step BCD BCE DCE phiD phiE (deg):', f3(deg(raw[5:]), '%.1f'))
print('projected step (deg):', f3(deg(s[5:]), '%.3f'), '| norm %.4f rad' % nrm(s))
xi, R, T = gn(x0, qi); ri = res(xi, qi)
print('inconsistent |P r_k|:', f3([nrm(t) for t in T[:11]], '%.2e'))
sol = root(lambda z: np.r_[z[:5]-qi[5:]+z[5]*g1(z[:5]), g(*z[:5])], np.r_[qi[5:], 0], tol=1e-13).x
assert nrm(w(q(xi)[5:]-sol[:5])) < 1e-9 and nrm(ri[:5]) < 1e-11
tn = sol[5]*nrm(g1(sol[:5])); kap = kappa(sol[:5]); mug = np.sort(np.r_[tn*kap, np.zeros(4)])
mu, S = mu_S(xi, qi); ev = jac_eig(xi, qi)
print('limit BCD BCE DCE phiD phiE (deg):', f3(deg(q(xi)[5:]), '%.4f'))
print('|r*| %.6f rad, signed normal distance %.6f rad' % (nrm(ri), tn))
print('curvatures along grad g (1/rad):', f3(kap, '%.4f'))
print('mu from S:', f3(mu[abs(mu) > 1e-9], '%.6f'))
print('dominant mu: curvature %.6f, FD Jacobian %.6f, observed %.6f' % (big(mug), big(ev[:9]), ratio(T)))
assert abs(mu-mug).max() < 1e-8 and abs(ev[:9]-mug).max() < 1e-6 and abs(ev[9:]-1).max() < 1e-6
assert abs(ratio(T)/big(mug)-1) < 1e-2 and not quad([nrm(t) for t in T])
rot = lambda x: np.array([np.cross(a, x.reshape(-1, 3)).ravel() for a in np.eye(3)]).T
assert nrm(S@rot(xi)) < 1e-10 and nrm(mu_S(x0, qi)[1]@rot(x0)) > 1e-3
mass = np.array([1., 12., 12., 4., 20.])
xm, _, Tm = gn(x0, qi, col=np.repeat(mass**-0.5, 3))
print('masses', f3(mass, '%.0f'), ': observed mu %.6f' % ratio(Tm))
assert nrm(wrap(q(xm)-q(xi))) < 1e-10 and abs(ratio(Tm)/big(mug)-1) < 1e-2
sc = []
for fac in (0.01, 0.005):
    t = q0+fac*s; xs, Rs, _ = gn(x0, t); sc.append((Rs[-1], abs(big(mu_S(xs, t)[0]))))
    pred = fac**2*abs(s[5:]@g2(q0[5:])@s[5:])/(2*nrm(g1(q0[5:])))
    print('step x%.3f: |r*| %.4e rad, predicted %.4e, rho %.4e' % (fac, Rs[-1], pred, sc[-1][1]))
    assert abs(Rs[-1]/pred-1) < 3*fac
slope = np.log2(np.array(sc[0])/np.array(sc[1]))
print('powers of step length in |r*|, rho: %.4f %.4f' % tuple(slope)); assert abs(slope-2).max() < 0.02
# metric in q space: angstrom against bohr, without and with an extra D..E distance
print('bohr = %.6f A' % a0)
for pr in (PR, PR+[(3, 4)]):
    t = q(x0, pr)+Bmat(x0, pr)@(pinv(B0)@raw); row = np.array([1/a0 if len(p) == 2 else 1 for p in pr])
    qa, qb = q(gn(x0, t, pr)[0]), q(gn(x0, t, pr, row=row)[0]); diff = nrm(wrap(qa-qb))
    print('%d primitives: DCE %.4f deg (A metric), %.4f deg (bohr metric)' % (len(pr), deg(qa[7]), deg(qb[7])))
    assert diff < 1e-10 if len(pr) == 10 else diff > 1e-5
# a minimum of f that repels the undamped iteration
k0 = kappa(q0[5:]); tr = 1.2/abs(k0[0]); qr = q0+tr*np.r_[np.zeros(5), g1(q0[5:])/nrm(g1(q0[5:]))]
Hf = fd(lambda z: -Bmat(z).T@res(z, qr), x0); hmin = np.linalg.eigvalsh(V0.T@(Hf+Hf.T)@V0/2)[0]
_, _, Tr = gn(x0+1e-7*e, qr, maxit=30); xd, Rd, _ = gn(x0+1e-2*e, qr, alpha=0.5)
print('start curvatures (1/rad):', f3(k0, '%.4f'))
print('repelling: |r*| %.4f rad, mu %.4f..%.4f, observed %.4f' % (tr, tr*k0[0], tr*k0[-1], ratio(Tr)))
print('  lowest internal eigenvalue of Hess f %.4f; alpha=0.5 converges in %d' % (hmin, len(Rd)-1))
assert hmin > 0 and tr*k0[-1] < 1 and abs(ratio(Tr)-tr*k0[0]) < 1e-3
assert nrm(wrap(q(xd)-q0)) < 1e-9 and nrm(Tr[-1]) > 10*nrm(Tr[5])
# frozen B on the consistent target
X = [x0]; B0p = pinv(B0)
for _ in range(200): X.append(X[-1]+B0p@res(X[-1], qt))
E = [z-X[-1] for z in X]; En = np.array([nrm(v) for v in E]); J = I15-B0p@Bmat(X[-1])
k = int(np.argmax(En < 1e-6)); rho0 = abs(np.linalg.eigvals(V0.T@J@V0)).max()
idx = np.where((En < 1e-3) & (En > 1e-11))[0]; obs = (En[idx[-1]]/En[idx[0]])**(1/(idx[-1]-idx[0]))
print('frozen B: spectral radius %.4f, mean observed rate %.4f' % (rho0, obs))
assert nrm(res(X[-1], qt)) < 1e-12 and nrm(E[k+1]-J@E[k]) < 1e-4*En[k] and En[k+1] > 0.01*En[k]
assert abs(obs/rho0-1) < 0.2   # complex eigenvalue pairs make the finite-run mean oscillate
# fixed delocalized coordinates on the inconsistent target
x = x0; D = []
for _ in range(20):
    D.append(nrm(U0.T@res(x, qi)))
    if D[-1] < 1e-13: break
    x = x+pinv(U0.T@Bmat(x))@(U0.T@res(x, qi))
print('delocalized |U^T r_k|:', f3(D, '%.2e'))
print('  final |r| %.6f rad against Gauss-Newton %.6f rad' % (nrm(res(x, qi)), nrm(ri)))
assert D[-1] < 1e-13 and quad(D) and nrm(res(x, qi)) > nrm(ri)+1e-6
# dihedral wraps
ru = qt-q0; du = B0p@ru
print('phiD residual: raw %.1f deg, wrapped %.1f deg' % (deg(ru[8]), deg(r0[8])))
print('first step: raw %.4f A, wrapped %.4f A' % (nrm(du), nrm(d0)))
print('wrapped |r|: start %.4f, after raw step %.4f' % (nrm(r0), nrm(res(x0+du, qt))))
assert nrm(du) > 5*nrm(d0) and nrm(res(x0+du, qt)) > nrm(r0) > nrm(res(x0+d0, qt))
q185 = q0+r0; Bt = pinv(Bmat(xt)); late = nrm(w(U0.T@(q185-q(xt))))
print('target phiD %.1f deg at exact solution: raw step %.4f A, |w(U^T dq)| %.4f' % (deg(q185[8]), nrm(Bt@(q185-q(xt))), late))
assert nrm(Bt@(q185-q(xt))) > 1 and nrm(Bt@res(xt, q185)) < 1e-12
assert late > 0.1 and nrm(U0.T@res(xt, q185)) < 1e-12
qs = q(build(110, 110, 108, 170+175, -70+185)); rs = res(x0, qs)
print('split wrap: residuals %.1f %.1f deg, mean %.1f deg' % (deg(rs[8]), deg(rs[9]), deg(rs[8]+rs[9])/2))
th = np.arange(-20, 21); fv = np.array([0.5*nrm(res(build(110, 110, 108, 170+a, -70+a), qs))**2 for a in th])
mx = [int(th[i]) for i in range(1, 40) if fv[i] > fv[i-1] and fv[i] > fv[i+1]]
mn = [int(th[i]) for i in range(1, 40) if fv[i] < fv[i-1] and fv[i] < fv[i+1]]
print('f along rigid rotation of D,E: ridges at', mx, 'deg, dip at', mn, 'deg')
assert mx == [-5, 5] and mn == [0]
full = qs-q0; full[8:] = rad([175, 185]); x = x0; its = 0
for j in range(1, 11):
    x, Rj, _ = gn(x, q0+j/10*full); its += len(Rj)-1
print('10 substeps of the unwrapped step: final |r| %.1e, %d iterations' % (nrm(res(x, qs)), its))
assert nrm(res(x, qs)) < 1e-11
print('PASS')
```

Printed output:

```
bonds AB BC CD CE (A): 1.00 1.50 1.10 1.20
start ABC BCD BCE DCE phiD phiE (deg): 110.000 110.000 108.000 109.948 170.000 -70.000
singular values of B0, largest, 9th, 10th: 2.7426 0.7656 1.9e-16
consistent target angles (deg): 113.000 114.000 105.000 105.525 -175.000 -60.000
consistent |r_k| (A,rad): 3.396e-01 1.428e-02 4.906e-05 4.883e-10 2.483e-16
  |r_k+1|/|r_k|^2: 0.124 0.241 0.203
one step from 1e-03 A: |r_new| 2.7089e-07, predicted 2.7078e-07
one step from 1e-04 A: |r_new| 2.7084e-09, predicted 2.7083e-09
order from one-step scaling: 2.0001
raw step BCD BCE DCE phiD phiE (deg): 15.0 15.0 5.0 15.0 35.0
projected step (deg): 14.445 14.424 3.848 14.052 35.948 | norm 0.7650 rad
inconsistent |P r_k|: 7.65e-01 1.20e-01 6.90e-03 4.64e-04 4.56e-05 4.49e-06 4.42e-07 4.35e-08 4.28e-09 4.21e-10 4.15e-11
limit BCD BCE DCE phiD phiE (deg): 121.5808 119.5361 110.4112 -177.4848 -32.5152
|r*| 0.099834 rad, signed normal distance 0.099834 rad
curvatures along grad g (1/rad): -0.9860 -0.0000 0.0000 0.0273 0.1146
mu from S: -0.098436 0.002730 0.011439
dominant mu: curvature -0.098436, FD Jacobian -0.098436, observed -0.098436
masses 1 12 12 4 20 : observed mu -0.098436
step x0.010: |r*| 1.0000e-05 rad, predicted 9.9900e-06, rho 9.9939e-06
step x0.005: |r*| 2.4988e-06 rad, predicted 2.4975e-06, rho 2.4943e-06
powers of step length in |r*|, rho: 2.0007 2.0024
bohr = 0.529177 A
10 primitives: DCE 110.4112 deg (A metric), 110.4112 deg (bohr metric)
11 primitives: DCE 110.7744 deg (A metric), 111.4205 deg (bohr metric)
start curvatures (1/rad): -0.9971 -0.0000 0.0000 0.0303 0.3160
repelling: |r*| 1.2035 rad, mu -1.2000..0.3803, observed -1.2000
  lowest internal eigenvalue of Hess f 0.5930; alpha=0.5 converges in 62
frozen B: spectral radius 0.1448, mean observed rate 0.1453
delocalized |U^T r_k|: 7.65e-01 1.14e-01 6.11e-03 1.08e-05 5.19e-11 8.14e-16
  final |r| 0.111242 rad against Gauss-Newton 0.099834 rad
phiD residual: raw -345.0 deg, wrapped 15.0 deg
first step: raw 2.4727 A, wrapped 0.1603 A
wrapped |r|: start 0.3396, after raw step 3.5669
target phiD 185.0 deg at exact solution: raw step 2.5705 A, |w(U^T dq)| 4.1371
split wrap: residuals 175.0 -175.0 deg, mean 0.0 deg
f along rigid rotation of D,E: ridges at [-5, 5] deg, dip at [0] deg
10 substeps of the unwrapped step: final |r| 2.9e-15, 49 iterations
PASS
```
